# Ideal bond valences in beta-Ga2O3 from valence sums and ring equations: verification in Python

```python
"""Ideal bond valences of beta-Ga2O3 (space group C2/m).

Result under test: valence sums (Ga 3, O 2), zero alternating valence sum round
every closed ring, and inversion symmetry give 62/75, 56/75 (twice), 51/75
round tetrahedral gallium.
Gt, Go: tetrahedral and octahedral gallium.  O1, O2, O3: oxygen sites.
Go-O3s: the single Go-O3 bond in the mirror plane; Go-O3p: the pair outside it.
s: bond valence (units of e).  R = R0 - B ln(s): bond length in angstrom.
The structure below is rough and rounded; it supplies the bond graph and a
rough comparison of lengths, sampled for small errors in these inputs.  It is
too coarse to settle the order of the Gt-O lengths in the real crystal.
"""
from itertools import product
from math import gcd
import numpy as np
import sympy as sp
from scipy.linalg import null_space

GA = ["Gt", "Go"]
OX = ["O1", "O2", "O3"]
CLASSES = ["Gt-O1", "Gt-O2", "Gt-O3", "Go-O1", "Go-O2", "Go-O3s", "Go-O3p"]
# rough fractional x, z (y = 0) of Gt, Go, O1, O2, O3
XZ = np.array([[0.09, 0.79], [0.34, 0.69], [0.17, 0.11],
               [0.50, 0.26], [0.83, 0.44]])
CELL = np.array([12.2, 3.0, 5.8, 104.0])  # a, b, c in angstrom, beta in degree
PRIMITIVE = np.array([[0.5, 0.5, 0.0], [-0.5, 0.5, 0.0], [0.0, 0.0, 1.0]])
R0, B = 1.73, 0.37  # rough Ga-O bond-valence parameters, angstrom


def separation(xz, g, o, n):
    """Fractional vector from gallium g to oxygen o in primitive cell n.
    Even index: site itself; odd index: its inversion image."""
    ga = (1 - 2 * (g % 2)) * xz[g // 2]
    ox = (1 - 2 * (o % 2)) * xz[2 + o // 2]
    return np.array([ox[0] - ga[0], 0.0, ox[1] - ga[1]]) + np.array(n) @ PRIMITIVE


def length(d, cell):
    a, b, c, beta = cell
    return np.sqrt((a * d[0])**2 + (b * d[1])**2 + (c * d[2])**2
                   + 2 * a * c * d[0] * d[2] * np.cos(np.radians(beta)))


# ---------- bond graph of the primitive cell ----------
bonds, bond_class, next_shell = [], [], 99.0
for g, o in product(range(4), range(6)):
    for n in product(range(-3, 4), range(-3, 4), range(-2, 3)):
        d = separation(XZ, g, o, n)
        r = length(d, CELL)
        if r < 2.4:
            name = GA[g // 2] + "-" + OX[o // 2]
            if name == "Go-O3":
                name += "s" if abs(d[1]) < 0.1 else "p"
            bonds.append((g, o, n))
            bond_class.append(CLASSES.index(name))
        else:
            next_shell = min(next_shell, r)
bond_class = np.array(bond_class)
n_bonds = len(bonds)
counts = np.zeros((2, 3), int)
for g, o, n in bonds:
    if g % 2 == 0:
        counts[g // 2, o // 2] += 1
assert n_bonds == 20 and next_shell > 2.7
assert (counts == np.array([[1, 2, 1], [2, 1, 3]])).all()

# ---------- search for closed rings of up to eight atoms ----------
touching = {("Ga", g): [k for k in range(n_bonds) if bonds[k][0] == g]
            for g in range(4)}
touching.update({("O", o): [k for k in range(n_bonds) if bonds[k][1] == o]
                 for o in range(6)})
ring_relations = {}


def walk(path, used):
    kind, index, cell = path[-1]
    for k in touching[(kind, index)]:
        g, o, n = bonds[k]
        if kind == "Ga":
            new = ("O", o, tuple(p + q for p, q in zip(cell, n)))
        else:
            new = ("Ga", g, tuple(p - q for p, q in zip(cell, n)))
        if new == path[0] and len(path) >= 4:
            row = [0] * len(CLASSES)
            for step, b in enumerate(used + [k]):
                row[bond_class[b]] += 1 if step % 2 == 0 else -1
            nonzero = [v for v in row if v]
            if nonzero and nonzero[0] > 0:
                atoms = "-".join((GA if p[0] == "Ga" else OX)[p[1] // 2]
                                 for p in path)
                key = (len(path), len(nonzero), tuple(row))
                ring_relations.setdefault(key, atoms)
        elif new not in path and len(path) < 8:
            walk(path + [new], used + [k])


for start in (0, 2):
    walk([("Ga", start, (0, 0, 0))], [])
all_rows = np.array([key[2] for key in ring_relations])
assert np.linalg.matrix_rank(all_rows) == 3
chosen = []
for key in sorted(ring_relations):
    trial = [c[2] for c in chosen] + [key[2]]
    if np.linalg.matrix_rank(np.array(trial)) == len(trial):
        chosen.append(key)
assert len(chosen) == 3

# ---------- exact solution for the seven bond classes ----------
unknowns = sp.symbols("s0:7")
equations = []
for kind, indices, valence in (("Ga", (0, 2), 3), ("O", (0, 2, 4), 2)):
    for i in indices:
        equations.append(sum(unknowns[bond_class[k]]
                             for k in touching[(kind, i)]) - valence)
for key in chosen:
    equations.append(sum(c * u for c, u in zip(key[2], unknowns)))
solutions = list(sp.linsolve(equations, unknowns))
assert len(solutions) == 1
exact = solutions[0]
assert all(v.is_Rational and v > 0 for v in exact)
ideal = np.array([float(v) for v in exact])

# closed formulas in terms of the constant difference between Gt and Go bonds
delta = sp.Rational(6, 25)
v1, v2, v3 = (2 - delta) / 3, (2 - 2 * delta) / 3, (2 - delta) / 4
formula = [v1 + delta, v2 + delta, v3 + delta, v1, v2, v3, v3]
assert all(sp.simplify(p - q) == 0 for p, q in zip(exact, formula))
assert np.allclose(ideal[:3], [0.827, 0.747, 0.680], atol=5e-4)

# ---------- all 20 bonds, without assuming equal bonds within a class ----------
sums = np.zeros((10, n_bonds))
signed = np.zeros((10, n_bonds))
for k, (g, o, n) in enumerate(bonds):
    sums[g, k] = sums[4 + o, k] = 1
    signed[g, k], signed[4 + o, k] = 1, -1
target = np.array([3.0] * 4 + [2.0] * 6)
shifts = np.array([b[2] for b in bonds], float).T
true_rings = null_space(np.vstack([signed, shifts])).T
conditions = np.vstack([sums, true_rings])
sum_rank = np.linalg.matrix_rank(sums)
free = null_space(conditions)
lookup = {b: k for k, b in enumerate(bonds)}
inverse = [lookup[(g ^ 1, o ^ 1, tuple(-v for v in n))] for g, o, n in bonds]
assert sum_rank == 9 and len(true_rings) == 8 and free.shape[1] == 3
assert np.allclose(free[inverse], -free, atol=1e-9)
parity = np.eye(n_bonds)[inverse] - np.eye(n_bonds)
system = np.vstack([conditions, parity])
right = np.concatenate([target, np.zeros(len(true_rings) + n_bonds)])
assert np.linalg.matrix_rank(system) == n_bonds
full = np.linalg.lstsq(system, right, rcond=None)[0]
assert np.allclose(system @ full, right, atol=1e-9)
assert np.allclose(full, ideal[bond_class], atol=1e-9)
minimum_norm = np.linalg.lstsq(sums, target, rcond=None)[0]
assert np.allclose(minimum_norm, ideal[bond_class], atol=1e-9)

# ---------- other ring rule: maximum entropy at the same atomic sums ----------
total = counts.astype(float)
for _ in range(1000):
    total *= (3 / total.sum(axis=1))[:, None]
    total *= 2 / total.sum(axis=0)
entropy = total / counts
entropy_class = np.array([*entropy[0], *entropy[1], entropy[1, 2]])
assert np.allclose(total.sum(axis=1), 3, atol=1e-10)
assert np.allclose(all_rows @ (R0 - B * np.log(entropy_class)), 0, atol=1e-9)

# ---------- lengths and effects outside the model ----------
ideal_length = R0 - B * np.log(ideal)
representatives = [bonds[int(np.where(bond_class == c)[0][0])] for c in range(7)]


def class_lengths(xz, cell):
    return np.array([length(separation(xz, *b), cell) for b in representatives])


rough_length = class_lengths(XZ, CELL)
rng = np.random.default_rng(4)
half_digit = np.array([0.05, 0.05, 0.05, 0.5])
samples = np.array([class_lengths(XZ + rng.uniform(-0.005, 0.005, XZ.shape),
                                  CELL + rng.uniform(-1, 1, 4) * half_digit)
                    for _ in range(3000)])
assert samples.max() < 2.4
spread = samples.std(axis=0)
order_kept = np.mean(samples[:, 0] < samples[:, 2])
rough_valence = np.exp((R0 - rough_length) / B)
rough_sums = sums @ rough_valence[bond_class]
strain = np.sqrt(np.mean((rough_valence - ideal)[bond_class]**2))
instability = np.sqrt(np.mean((rough_sums - target)**2))
expansion, t_low, t_high = 5e-6, 300.0, 600.0  # rough 1/K; K; K
thermal = ideal_length[0] * expansion * (t_high - t_low)
pauling = np.array([0.75, 0.5]) @ counts

# ---------- output ----------
print("Rough cell a, b, c (angstrom), beta (degree):", *CELL)
for name, (x, z) in zip(GA + OX, XZ):
    print(f"Rough site {name}: x = {x:.2f}, y = 0, z = {z:.2f}")
print("Bonds of Gt to O1, O2, O3 (count):", *counts[0])
print("Bonds of Go to O1, O2, O3 (count):", *counts[1])
print(f"Longest bond, next Ga-O distance: {rough_length.max():.2f}, "
      f"{next_shell:.2f} angstrom")
print("Pauling sums at O1, O2, O3 (e):", *pauling)
for size, _, row in chosen:
    atoms = ring_relations[(size, _, row)]
    divisor = 0
    for v in row:
        divisor = gcd(divisor, abs(v))
    terms = " ".join(f"{v // divisor:+d}({CLASSES[i]})"
                     for i, v in enumerate(row) if v)
    print(f"Ring {atoms}: {terms} = 0")
print("Primitive cell: bonds, independent sums, true rings, left free (count):",
      n_bonds, sum_rank, len(true_rings), free.shape[1])
print(f"Difference Gt bond - Go bond: {exact[0] - exact[3]} = "
      f"{ideal[0] - ideal[3]:.3f} e")
for i, name in enumerate(CLASSES):
    print(f"Ideal valence {name}: {exact[i]} = {ideal[i]:.3f} e")
print(f"Rough parameters R0, B: {R0}, {B} angstrom")
for i, name in enumerate(CLASSES):
    print(f"Length {name}: ideal {ideal_length[i]:.3f}, rough structure "
          f"{rough_length[i]:.2f} +- {spread[i]:.2f} angstrom")
print(f"Input-error samples with Gt-O1 shorter than Gt-O3: {100*order_kept:.0f} %")
print(f"Rms valence difference, rough structure - ideal: {strain:.2f} e")
print(f"Rms error of atomic sums in rough structure: {instability:.2f} e")
print("Maximum-entropy valences Gt-O1, Gt-O2, Gt-O3 (e):",
      *[f"{v:.3f}" for v in entropy[0]])
print("Maximum-entropy valences Go-O1, Go-O2, Go-O3 (e):",
      *[f"{v:.3f}" for v in entropy[1]])
print(f"Largest change due to ring rule: "
      f"{np.abs(entropy_class - ideal).max():.3f} e")
print(f"Rough linear expansion coefficient: {expansion:.0e} 1/K")
print(f"Gt-O1 expansion from {t_low:.0f} to {t_high:.0f} K: "
      f"{thermal:.4f} angstrom")
print("every check passed")
```

Output:

```
Rough cell a, b, c (angstrom), beta (degree): 12.2 3.0 5.8 104.0
Rough site Gt: x = 0.09, y = 0, z = 0.79
Rough site Go: x = 0.34, y = 0, z = 0.69
Rough site O1: x = 0.17, y = 0, z = 0.11
Rough site O2: x = 0.50, y = 0, z = 0.26
Rough site O3: x = 0.83, y = 0, z = 0.44
Bonds of Gt to O1, O2, O3 (count): 1 2 1
Bonds of Go to O1, O2, O3 (count): 2 1 3
Longest bond, next Ga-O distance: 2.07, 3.22 angstrom
Pauling sums at O1, O2, O3 (e): 1.75 2.0 2.25
Ring Go-O3-Go-O3: +1(Go-O3s) -1(Go-O3p) = 0
Ring Gt-O2-Go-O3-Gt-O2-Go-O3: +1(Gt-O2) -1(Gt-O3) -1(Go-O2) +1(Go-O3p) = 0
Ring Gt-O1-Go-O2-Gt-O1-Go-O2: +1(Gt-O1) -1(Gt-O2) -1(Go-O1) +1(Go-O2) = 0
Primitive cell: bonds, independent sums, true rings, left free (count): 20 9 8 3
Difference Gt bond - Go bond: 6/25 = 0.240 e
Ideal valence Gt-O1: 62/75 = 0.827 e
Ideal valence Gt-O2: 56/75 = 0.747 e
Ideal valence Gt-O3: 17/25 = 0.680 e
Ideal valence Go-O1: 44/75 = 0.587 e
Ideal valence Go-O2: 38/75 = 0.507 e
Ideal valence Go-O3s: 11/25 = 0.440 e
Ideal valence Go-O3p: 11/25 = 0.440 e
Rough parameters R0, B: 1.73, 0.37 angstrom
Length Gt-O1: ideal 1.800, rough structure 1.88 +- 0.03 angstrom
Length Gt-O2: ideal 1.838, rough structure 1.84 +- 0.03 angstrom
Length Gt-O3: ideal 1.873, rough structure 1.83 +- 0.04 angstrom
Length Go-O1: ideal 1.927, rough structure 1.92 +- 0.02 angstrom
Length Go-O2: ideal 1.982, rough structure 1.90 +- 0.05 angstrom
Length Go-O3s: ideal 2.034, rough structure 2.03 +- 0.05 angstrom
Length Go-O3p: ideal 2.034, rough structure 2.07 +- 0.02 angstrom
Input-error samples with Gt-O1 shorter than Gt-O3: 19 %
Rms valence difference, rough structure - ideal: 0.07 e
Rms error of atomic sums in rough structure: 0.09 e
Maximum-entropy valences Gt-O1, Gt-O2, Gt-O3 (e): 0.848 0.747 0.659
Maximum-entropy valences Go-O1, Go-O2, Go-O3 (e): 0.576 0.507 0.447
Largest change due to ring rule: 0.022 e
Rough linear expansion coefficient: 5e-06 1/K
Gt-O1 expansion from 300 to 600 K: 0.0027 angstrom
every check passed
```
